INVARIANT MEASURE ON THE ENERGY SURFACE AND TIME AVERAGES

1. Premises and conventions

A classical system has f degrees of freedom and phase point x = (q₁…q_f, p₁…p_f) in the phase space Γ. Each q_i runs over a line or a circle. Units are chosen so that q, p, H and t are pure numbers and Hamilton's equations keep their usual form:

dq_i/dt = ∂H/∂p_i, dp_i/dt = −∂H/∂q_i.

The volume element is dΓ = dq₁…dq_f dp₁…dp_f, with no division by powers of Planck's constant. Lengths, areas and the gradient ∇H are Euclidean in these coordinates. For f = 1, "area" on the energy surface means arc length.

P1. H is twice continuously differentiable and does not depend on t explicitly.

P2. The energy surface Σ_E = {x : H(x) = E} is not empty. For some d > 0 the shell {E ≤ H ≤ E + d} is compact, and ∇H ≠ 0 on it.

P3. Equal a priori probability: if the energy is known to lie between E and E + δ, with 0 < δ ≤ d, the probability density with respect to dΓ is constant on that shell and zero outside.

By Hamilton's equations,

dH/dt = Σ_i (∂H/∂q_i ∂H/∂p_i − ∂H/∂p_i ∂H/∂q_i) = 0.

A solution that starts in the compact shell therefore stays in it and exists for all t. Write S_t x for the point reached from x after time t.

2. The thin-shell limit

Claim. For every continuous g on the shell, as δ → 0,

(1/δ) ∫_{E≤H≤E+δ} g dΓ → ∫_{Σ_E} g dΣ/|∇H|.   (1)

Step 1: coordinates in the shell. From each σ on Σ_E follow the curve Y(σ,s) defined by

dY/ds = ∇H/|∇H|², Y(σ,0) = σ.

Along it dH/ds = ∇H·∇H/|∇H|² = 1, so H(Y(σ,s)) = E + s. The curve stays in the compact shell for 0 ≤ s ≤ d. Conversely, from a point with H = E + s the same equation run backwards reaches Σ_E after parameter length s. By P1 and P2 the right-hand side is continuously differentiable near the shell, so (σ,s) ↦ Y is one-to-one and continuously differentiable in both directions. Hence

dΓ = J(σ,s) dΣ ds

with J continuous and positive.

Step 2: the Jacobian at s = 0. There the map is the identity along the surface. The s-derivative is ∇H/|∇H|², a vector normal to the surface with length 1/|∇H|. A cell with base dΣ and height ds/|∇H| has volume dΣ ds/|∇H|, so J(σ,0) = 1/|∇H(σ)|.

Step 3: the limit. The left side of (1) equals

∫_{Σ_E} dΣ (1/δ) ∫₀^δ g(Y(σ,s)) J(σ,s) ds.

The integrand is uniformly continuous on the compact set Σ_E × [0,d]. The inner mean therefore tends to g(σ)J(σ,0) uniformly in σ. This proves (1).

Let δ(E−H) dΓ denote the limit on the left of (1). With g = 1,

ω(E) = ∫ δ(E−H) dΓ = ∫_{Σ_E} dΣ/|∇H|.   (2)

This is finite because Σ_E is compact and |∇H| has a positive minimum on it. It is positive because Σ_E has positive area. By P3 the shell average of g is the ratio of ∫ g dΓ to ∫ dΓ over the shell. Dividing both by δ and letting δ → 0 gives

⟨g⟩ = ∫ g dμ, dμ = dΣ/(ω(E)|∇H|).   (3)

So μ is a probability measure on Σ_E, the microcanonical measure. The left side of (1) contains volume and H but no metric. A change of coordinates that preserves volume thus leaves μ unchanged.

Check with f = 2 and H = (q₁² + q₂² + p₁² + p₂²)/2. The ball H ≤ E has radius r = √(2E) and volume π²r⁴/2 = 2π²E², whose derivative is 4π²E. The surface has area 2π²r³ and |∇H| = r, so (2) gives 2π²r² = 4π²E as well.

3. The measure is invariant under the flow

Step 1: Liouville's theorem. Let v(x) be the phase velocity, M(t) the matrix of derivatives ∂(S_t x)/∂x, and D = det M. Differentiating the equations of motion with respect to the initial point gives dM/dt = B M, with B_ij = ∂v_i/∂x_j taken at S_t x. Jacobi's formula for determinants gives dD/dt = (tr B) D. Here

tr B = Σ_i (∂²H/∂q_i∂p_i − ∂²H/∂p_i∂q_i) = 0,

because mixed second derivatives of H agree under P1. With D(0) = 1 it follows that D(t) = 1, and S_t preserves dΓ.

Step 2: shells. Since H is conserved, S_t maps each shell onto itself. Changing variables from x to S_t x gives

∫_{shell} g(S_t x) dΓ = ∫_{shell} g(x) dΓ.

Step 3: the limit. Divide by δ, apply (1) to both continuous functions, and divide by ω(E):

∫ g(S_t x) dμ = ∫ g(x) dμ.   (4)

Every continuous g on Σ_E is covered, since it extends to the shell by g(Y(σ,s)) = g(σ). By the uniqueness part of the Riesz representation theorem, a finite Borel measure on a compact metric space is fixed by its integrals of continuous functions. Hence μ(S_t A) = μ(A) for every Borel set A in Σ_E and every t.

Consequence. A surface element dΣ at x is carried to an element dΣ′ at S_t x with

dΣ′/dΣ = |∇H(S_t x)|/|∇H(x)|.

Plain area is thus stretched wherever |∇H| grows along the orbit. The weight 1/|∇H| cancels this stretching.

4. Time averages

For a bounded Borel function g on Σ_E define

ḡ(x) = lim_{L→∞} (1/L) ∫₀^L g(S_t x) dt   (5)

where the limit exists. Birkhoff's theorem requires a measure-preserving flow on a probability space and an integrable g. Section 3 and the boundedness of g supply these conditions. The theorem then states that ḡ exists for μ-almost every x and that

∫ ḡ dμ = ∫ g dμ.   (6)

The value ḡ is the same along an orbit. Moving the starting point by time s changes the integral in (5) by two end pieces, each at most |s| sup|g|. The quotient changes by at most 2|s| sup|g|/L, which tends to 0. So if the limit exists at x, it exists at S_s x and has the same value.

Definition. The flow on Σ_E is metrically transitive if every Borel set A with S_t A = A for all t has μ(A) = 0 or μ(A) = 1.

Theorem. The following statements are equivalent:
(a) the flow on Σ_E is metrically transitive;
(b) for every bounded Borel g, ḡ(x) = ⟨g⟩ for μ-almost every x.

Proof of (a) ⇒ (b). For real c let A_c be the set of points where ḡ exists and exceeds c. By the orbit property S_t A_c = A_c, so μ(A_c) is 0 or 1. It does not increase with c. It is 1 for c < −sup|g| and 0 for c > sup|g|. Let c* be the supremum of all c with μ(A_c) = 1. For each n = 1, 2, 3, … the inequalities

c* − 1/n < ḡ ≤ c* + 1/n

hold almost everywhere. A countable union of null sets is null, so ḡ = c* almost everywhere. Inserting this in (6) gives c* = ⟨g⟩.

Proof of (b) ⇒ (a). Let A be invariant and let g be 1 on A and 0 elsewhere. Then g(S_t x) = g(x), so ḡ = g at every point. By (b), g = μ(A) almost everywhere. Since g takes no values except 0 and 1, μ(A) is 0 or 1. This completes the proof.

Consequence. Equal a priori probability on the energy surface gives the invariant measure (3), but it does not by itself give equality with time averages. If Σ_E splits into two invariant parts of positive measure, some observable has a time average that depends on the part in which the motion started.

5. One degree of freedom

Let f = 1 and H = p²/2 + U(q), so that the velocity is v = dq/dt = p.

Orbits. By P2, Σ_E consists of finitely many closed curves. The phase velocity (∂H/∂p, −∂H/∂q) has length |∇H|, which has a positive minimum on Σ_E. The point therefore runs round its curve in one sense and returns after a finite period. Each curve j is one periodic orbit, with period T_j.

Measure. In time dt the point covers the arc dΣ = |∇H| dt, so

dΣ/|∇H| = dt, ω(E) = Σ_j T_j.   (7)

Curve j has weight μ(curve j) = T_j/ω(E). Within it the normalised measure is dt/T_j.

Time average. Write L = nT_j + r with n a whole number and 0 ≤ r < T_j. The n full periods contribute n∮g dt, and the rest is at most T_j sup|g|. Dividing by L and letting L → ∞ gives

ḡ = (1/T_j) ∮_j g dt   (8)

for every starting point on curve j.

Transitivity. If Σ_E is one curve, a non-empty invariant set contains a whole orbit and hence all of Σ_E, so the flow is metrically transitive. If there are two or more curves, each is invariant with weight strictly between 0 and 1, and the flow is not metrically transitive.

Density of the coordinate. One passage through dq takes the time dq/|v|, with |v| = √(2(E − U(q))). Let ρ(q) dq be the fraction of time spent in dq.

Libration: q moves back and forth between two turning points. Each dq is passed twice per period, so

ρ(q) = 2/(T|v(q)|).   (9)

Rotation: q runs round a circle and E > U everywhere. Each dq is passed once per period, so

ρ(q) = 1/(T|v(q)|).   (10)

In rotation Σ_E has two curves, p > 0 and p < 0, with equal periods T, and ω = 2 · T. The microcanonical density adds both points above q:

2 · 1/(ω|v|) = 1/(T|v|).

This coincides with (10). Averages of functions of q thus agree with time averages even though the flow is not metrically transitive. The same holds for functions even in p, because the two curves are mirror images. For functions odd in p the microcanonical average is 0, while the time averages on the two curves are opposite numbers.

6. The Josephson junction as a pendulum

Premises of the model: one classical phase difference φ, with φ and φ + 2π the same state; capacitance C; critical current I_c; no bias current and no dissipation. With e > 0 the elementary charge and κ = ħ/(2e),

V = κ dφ/dt, C dV/dt + I_c sin φ = 0.

Define E_J = κI_c, Ω = √(I_c/(κC)), τ = Ωt and y = dφ/dτ. Inserting V = κΩy gives CκΩ² dy/dτ = −I_c sin φ, and CκΩ² = I_c, so

dφ/dτ = y, dy/dτ = −sin φ.

These are Hamilton's equations for

h(φ,y) = y²/2 + 1 − cos φ = ε.   (11)

The physical energy is CV²/2 + E_J(1 − cos φ) = E_J h, because Cκ²Ω² = E_J. In this section and the next, periods T and ω(ε) refer to τ; the period in ordinary time is T/Ω.

The gradient (sin φ, y) vanishes at (0,0), where ε = 0, and at (π,0), where ε = 2. The value ε = 2 is the separatrix. P2 holds for 0 < ε < 2 and for ε > 2. By 1 − cos φ = 2 sin²(φ/2),

y² = 2ε − 4 sin²(φ/2).   (12)

Complete elliptic integrals are written with the parameter m:

K(m) = ∫₀^{π/2} dθ/√(1 − m sin²θ), Ell(m) = ∫₀^{π/2} √(1 − m sin²θ) dθ.

Below the separatrix, 0 < ε < 2. Put m = ε/2. The surface is one closed curve with |φ| ≤ φ_t, where sin(φ_t/2) = √m. Substitute sin(φ/2) = √m sin θ. Then (12) gives y = 2√m cos θ on the rising branch. Differentiation gives

dφ = 2√m cos θ dθ/√(1 − m sin²θ), dτ = dφ/y = dθ/√(1 − m sin²θ).

One period is four quarter-turns of θ:

T₁ = 4 · K(m), ω(ε) = T₁.   (13)

The phase returns to its starting value without winding, so the mean of y is 0. For the mean square use m cos²θ = (1 − m sin²θ) − (1 − m):

∮ y² dτ = 16 ∫₀^{π/2} m cos²θ dθ/√(1 − m sin²θ) = 16[Ell(m) − (1 − m)K(m)],

⟨y²⟩ = 4[Ell(m)/K(m) − 1 + m].   (14)

Above the separatrix, ε > 2. Put m′ = 2/ε. By (12), |y| = √(2ε) √(1 − m′ sin²(φ/2)) > 0, so the sign of y is conserved and the surface consists of two curves. With φ = 2θ, one turn of the phase takes

T₂ = ∫_{−π}^{π} dφ/|y| = (4/√(2ε)) K(m′), ω(ε) = 2 · T₂.   (15)

The phase advances by ±2π in each period. The averages are

time average of y = ±2π/T₂, microcanonical ⟨y⟩ = 0,   (16)

⟨y²⟩ = (1/T₂) ∫_{−π}^{π} |y| dφ = 4√(2ε) Ell(m′)/T₂ = 2ε Ell(m′)/K(m′).   (17)

Equation (17) holds for the time average on either curve and for the microcanonical average, since y² is even. In ordinary units, with h_P = 2πħ, the mean voltage on a rotating orbit is

V̄ = ±κΩ · 2π/T₂ = ±h_P/(2e t₂), t₂ = T₂/Ω.   (18)

Share of time near φ = 0. Integrate (9) or (10) from −a to a, with a < φ_t below the separatrix and a ≤ π above it. With F(θ,m) = ∫₀^θ du/√(1 − m sin²u), the two substitutions give

below: P = F(θ_a,m)/K(m), sin θ_a = sin(a/2)/√m;
above: P = F(a/2,m′)/K(m′).   (19)

7. Numerical illustration

Take a model junction with assumed critical current 1 μA and assumed capacitance 1 pF. Then

E_J = 2.05 meV, Ω = 5.51 × 10¹⁰ s⁻¹, κΩ = 18.1 μV.

Compare ε = 1, below the separatrix, with ε = 3, above it. The share P refers to |φ| < 45°.

Below, ε = 1:
 T₁ = 7.42, period T₁/Ω = 135 ps
 ω(ε) = T₁ = 7.42
 time average of V = 0, microcanonical average of V = 0
 root mean square of V = 17.3 μV
 P = 0.317

Above, ε = 3:
 T₂ = 3.31, period T₂/Ω = 60.1 ps
 ω(ε) = 2 · T₂ = 6.63
 time average of V = +34.4 μV or −34.4 μV, by the initial sign of y
 microcanonical average of V = 0
 root mean square of V = 35.0 μV
 P = 0.197

A phase spread evenly over the circle would give P = 0.250. Above the separatrix P is smaller, because |y| is largest at φ = 0 and (10) is smallest there.

The fluctuations show the same split. Above the separatrix the microcanonical standard deviation of V is its root mean square, 35.0 μV. Along one orbit the standard deviation is √(⟨V²⟩ − V̄²) = 6.62 μV. The difference comes from the two signs of rotation, which the microcanonical measure mixes with weight 1/2 each.

A finite averaging time t_w suffices to tell the two curves apart. The mean voltage over t_w is κ times the phase advance divided by t_w. Let t_w contain n full periods and a remainder r < t₂. The true advance in the remainder and the uniform advance 2πr/t₂ both lie between 0 and 2π, so their difference is smaller than 2π. The error of the mean is therefore below 2πκ/t_w = h_P/(2e t_w). For t_w = 100 ns this bound is 0.0207 μV, against a separation of 68.8 μV between the two time averages.

Below the separatrix the single curve makes the flow metrically transitive, and the time average of every bounded Borel observable equals its microcanonical average. Above it, the sign of V is a conserved quantity: the measure dΣ/(ω|∇H|) remains invariant, and the time average is taken with its restriction to one curve, normalised to 1.